\section*{Steady removal per cycle in atomic-layer etching with incomplete steps}

\section{The decision: how many cycles, and which step to lengthen}

An atomic-layer etch is programmed as a number of cycles. If both half-steps are cut short to save time, the depth per cycle falls below its saturated value, and the cycle count must be corrected. Suppose a dose modifies 81\% of the bare surface sites and the following ion step removes 67\% of the modified ones. Multiplying the two fractions gives 0.54 layers per cycle. The steady value is 0.58, because sites modified but not removed in one cycle are still available in the next. The same bookkeeping decides whether an extra second is better spent on the dose or on the ions.

The model surface consists of equivalent sites, each either bare or modified. In every cycle the modification step converts a fraction $a$ of the bare sites, and the removal step then removes a fraction $b$ of all modified sites, with $0<a,b\le1$. Each removal lowers the site by one layer of height $h$ and exposes one bare site that behaves like its predecessor. A modified site that is not removed stays modified, and it is not modified more deeply by the next dose. Bare sites are not etched, and nothing is modified during removal. The numbers $a$ and $b$ depend neither on coverage nor on history. Removal is counted in layers per cycle, so the saturated value, reached for $a=b=1$, is 1.

\section{Simple case: one step complete}

Let $b=1$. Every modified site is removed, so each cycle begins with a bare surface, modifies a fraction $a$ of it and removes that fraction. The removal per cycle is $r=a$.

Let instead $a=1$. After every dose the whole surface is modified, whatever was left over before, and the ions remove a fraction $b$. Now $r=b$. Any general formula must reproduce both results. The product $ab$ does so too, so these limits alone cannot decide between candidates; the case with both steps incomplete is needed.

\section{Both steps incomplete}

Let $\theta_n$ be the modified fraction just after the dose of cycle $n$. The ions remove $b\theta_n$ and leave $(1-b)\theta_n$ modified. The bare fraction is then $1-(1-b)\theta_n$, and the next dose converts a fraction $a$ of it:
\begin{align}
\theta_{n+1}&=(1-b)\theta_n+a\left[1-(1-b)\theta_n\right]\nonumber\\
&=a+(1-a)(1-b)\theta_n .
\label{rec}
\end{align}
In the steady state $\theta_{n+1}=\theta_n=\theta^*$, so
\begin{equation}
\theta^*\left[1-(1-a)(1-b)\right]=a .
\end{equation}
Expanding the bracket gives $1-(1-a-b+ab)=a+b-ab$. The removal is $r=b\theta^*$, hence
\begin{equation}
\theta^*=\frac{a}{a+b-ab},\qquad
r=\frac{ab}{a+b-ab}.
\label{main}
\end{equation}
Dividing the denominator by the numerator gives the equivalent form
\begin{equation}
\frac1r=\frac1a+\frac1b-1 .
\label{inv}
\end{equation}

Setting $b=1$ returns $r=a$, and $a=1$ returns $r=b$. When both fractions are small, $r\simeq ab/(a+b)$, which is of first order in the fractions, whereas $ab$ is of second order. For $a\ll b$ the removal tends to $a$: the dose is the bottleneck, because the wait for removal is short compared with the wait for modification.

Two bounds follow. Since $a+b-ab=1-(1-a)(1-b)\le1$, we have $r\ge ab$. Since $1/b-1\ge0$, equation (\ref{inv}) gives $1/r\ge1/a$, so $r\le a$; exchanging the roles of $a$ and $b$ gives $r\le b$.

As a test, 20\,000 individual sites were followed with random numbers for 200 cycles, after 60 discarded cycles, for $(a,b)=(0.3,0.2)$, $(0.05,0.9)$ and $(0.8,0.7)$. The largest deviation from (\ref{main}) was $3.7\times10^{-4}$ layers per cycle.

\section{The first cycles}

A fresh surface has $\theta_1=a$, so its first cycle removes $ab$. The product is therefore the correct answer to a different question. To see how the steady state is approached, subtract $\theta^*=a+q\theta^*$ from (\ref{rec}), with $q=(1-a)(1-b)$:
\begin{equation}
\theta_{n+1}-\theta^*=q(\theta_n-\theta^*)
\quad\Rightarrow\quad
\theta_n=\theta^*+(a-\theta^*)q^{n-1}.
\end{equation}
Multiplication by $b$ gives the removal in cycle $n$, $r_n=r-(r-ab)q^{n-1}$. Summing the geometric series, the total after $N$ cycles is
\begin{equation}
R_N=Nr-(r-ab)\frac{1-q^N}{1-q}.
\label{total}
\end{equation}
For $N=1$ this is $ab$, as it must be. For large $N$ the shortfall tends to the constant $(r-ab)/(1-q)$.

The first-cycle removal $c=ab$ and the steady removal $r$ together fix the two fractions as a pair. From (\ref{main}), $a+b=c/r+c$, so $a$ and $b$ are the roots of
\begin{equation}
x^2-\left(\frac cr+c\right)x+c=0 .
\end{equation}
The equation does not say which root belongs to which step, because $r$ and $c$ are symmetric in $a$ and $b$. To assign them, one step must be varied with the other held fixed. The inversion is also ill-conditioned when $a$ and $b$ are close. For $(a,b)=(0.81,0.67)$, a value of $c$ that is 1\% too high gives the roots $(0.85,0.64)$, while $c$ 1\% too low or $r$ 1\% too high gives no real roots at all.

\section{The same result from one site's waiting time}

Follow a site from the moment it is exposed. Let $i\ge1$ be the cycle in which it becomes modified, and $s\ge0$ the number of further cycles before it is removed. The value $s=0$ is allowed because both steps can succeed in the same cycle. The probabilities are
\begin{equation}
P(i)=a(1-a)^{i-1},\qquad P(s)=b(1-b)^s .
\end{equation}
Using $\sum_{i\ge1}i x^{i-1}=(1-x)^{-2}$ with $x=1-a$, the mean of $i$ is $a/a^2=1/a$. The quantity $s+1$ has the same type of distribution with $b$ in place of $a$, so the mean of $s$ is $1/b-1$. The mean wait per layer is
\begin{equation}
\mu=\frac1a+\frac1b-1,
\end{equation}
and the long-run rate is $r=1/\mu$, in agreement with (\ref{inv}). The $-1$ is the cycle shared by the two steps.

This view also gives the fluctuations. From $\sum_i i(i-1)x^{i-2}=2(1-x)^{-3}$, the mean of $i(i-1)$ is $2(1-a)/a^2$. The variance of $i$ is therefore
\begin{equation}
\frac{2(1-a)}{a^2}+\frac1a-\frac1{a^2}=\frac{1-a}{a^2}.
\end{equation}
Subtracting 1 from $s+1$ does not change its variance, and $i$ and $s$ are independent, so the variance of the wait is
\begin{equation}
\sigma^2=\frac{1-a}{a^2}+\frac{1-b}{b^2}.
\end{equation}

Now let $L$ be the number of layers removed from one column in $N$ cycles. Fewer than $k$ layers have gone if the sum $T_k$ of $k$ waits exceeds $N$. Put $k=Nr+x\sqrt N$. Then $T_k$ has mean $k\mu=N+x\sqrt N/r$ and, to leading order, standard deviation $\sigma\sqrt{Nr}$. Its mean lies above $N$ by $x/(\sigma r^{3/2})$ standard deviations. By the central limit theorem, $(L-Nr)/\sqrt N$ tends to a normal variable of standard deviation $\sigma r^{3/2}$, so at large $N$
\begin{equation}
\mathrm{Var}(L)\simeq N\sigma^2r^3 .
\label{var}
\end{equation}
For $a=b=1$ the variance vanishes, since every column loses one layer in each cycle. The derivation assumes independent waits, so (\ref{var}) need not hold for columns that influence one another.

\section{What happens if leftover sites lose their modification}

The gain over $ab$ rests on memory. Suppose a leftover modified site reverts to bare with probability $\rho$ before the next dose. The surviving modified fraction is $(1-\rho)(1-b)\theta_n$, and the argument that led to (\ref{rec}) gives
\begin{equation}
\theta_{n+1}=a+(1-a)(1-b)(1-\rho)\theta_n,
\end{equation}
\begin{equation}
r_\rho=\frac{ab}{1-(1-a)(1-b)(1-\rho)} .
\end{equation}
With $\rho=0$ this is (\ref{main}); with $\rho=1$ it is $ab$. The product is thus the steady result for a surface that forgets.

\section{From exposure times to fractions: Ga$_2$O$_3$}

If each bare site is modified at a constant rate $k_m$, the bare fraction $B$ obeys $\dot B=-k_mB$ during a dose of length $t_m$. If each modified site is removed at a constant rate $k_r$, the modified fraction decays in the same way during the ion time $t_r$. Therefore
\begin{equation}
a=1-e^{-k_mt_m},\qquad b=1-e^{-k_rt_r},
\end{equation}
and both are independent of coverage, as required.

Take Ga$_2$O$_3$, dosed with BCl$_3$ and bombarded by slow argon ions. The density, roughly 5.9 g/cm$^3$, and the formula mass give a volume of 0.0264 nm$^3$ per Ga atom. We assign one Ga with its share of oxygen to each site and take the cube root as layer height, $h=0.298$ nm. The site density is $N_s=h^{-2}=1.129\times10^{15}$ cm$^{-2}$. This is an isotropic estimate, not a lattice-plane spacing. The last digit follows the rough density: 5.96 g/cm$^3$, as for the monoclinic unit cell, gives $h=0.297$ nm and lowers the depth per cycle found below by about 1\%.

The gas flux is $\Phi=p/\sqrt{2\pi mk_BT}$, where $m$ is the molecular mass. At 1.0 mTorr and 300 K it is $1.874\times10^{17}$ cm$^{-2}$s$^{-1}$. With a reaction probability of 0.010,
\begin{equation}
k_m=\frac{0.010\times1.874\times10^{17}}{1.129\times10^{15}}\ \mathrm{s^{-1}}=1.660\ \mathrm{s^{-1}} .
\end{equation}
An ion current of 0.10 mA/cm$^2$ of singly charged ions is a flux of $6.242\times10^{14}$ cm$^{-2}$s$^{-1}$. With 0.20 sites removed per ion on a fully modified surface,
\begin{equation}
k_r=\frac{0.20\times6.242\times10^{14}}{1.129\times10^{15}}\ \mathrm{s^{-1}}=0.1106\ \mathrm{s^{-1}} .
\end{equation}
For $t_m=1.0$ s and $t_r=10.0$ s this gives $a=0.8099$ and $b=0.6692$, so
\begin{equation}
r=\frac{0.5420}{0.9371}=0.578,\qquad rh=0.172\ \mathrm{nm}=1.72\ \text{\AA}\ \text{per cycle}.
\end{equation}

The first cycle removes 0.161 nm. Since $q=0.063$, the memory of the fresh start fades within a few cycles, and its total cost is $(0.5783-0.5420)/0.9371=0.04$ layers. After 100 cycles the mean depth is 17.2 nm. The product $ab$ would predict 16.1 nm, which is 6\% too little relative to the steady formula. The rms spread of independent columns after 100 cycles is 1.3 nm.

\section{Where to spend the next second}

Differentiating (\ref{inv}) at fixed $b$ gives $dr/r^2=da/a^2$, so $\partial\ln r/\partial\ln a=r/a$, and likewise $r/b$ for the other step. Here these are 0.71 and 0.86: a given relative improvement counts more in the less complete step. Time is the quantity actually spent, however. With $da/dt_m=k_m(1-a)$ and $db/dt_r=k_r(1-b)$,
\begin{align}
\frac{\partial r}{\partial t_m}&=\frac{r^2}{a^2}k_m(1-a)=0.16\ \mathrm{s^{-1}},\\
\frac{\partial r}{\partial t_r}&=\frac{r^2}{b^2}k_r(1-b)=0.027\ \mathrm{s^{-1}} .
\end{align}
A short extension of the dose gains about six times as much per second as the same extension of the ion step, although the dose is already the more complete of the two. The reason is that $k_m$ is fifteen times $k_r$. A whole extra second is not a short extension of the dose, since it doubles it. Inserting the new times in (\ref{main}) gives a gain of 0.074 layers per cycle for one more second of dose and 0.026 for one more second of ions. The dose is still the better choice, but by a factor of about three. The ranking is local: at $t_r=10$ s the two derivatives become equal near $t_m=1.9$ s, and beyond that further time is better spent on the ions.

If the aim is depth per unit time, the quantity to raise is $r/t_c$, with $t_c=21$ s the full cycle, including 10 s of purging. Its derivative with respect to either time is $(\partial r/\partial t-r/t_c)/t_c$, so an extension pays when $\partial r/\partial t>r/t_c=0.028$ s$^{-1}$. The dose meets this condition clearly; the ion time is close to the break-even point. Doubling both times at fixed purge raises $r$ to 0.862, but the cycle then lasts 32 s and the rate is 0.027 layers per second, slightly below the original 0.028. What doubling gains is closeness to saturation, not speed. Smaller extensions do gain speed: at fixed purge the rate is highest, 0.030 layers per second, near $t_m=2.0$ s and $t_r=11.4$ s, where $r=0.70$.

\section{Relaxing the assumptions one at a time}

\textbf{Sputtering of bare sites.} Let ions also remove bare sites at rate $k_0$. Such a removal exposes another bare site, so $\theta$ evolves as before. The removal of modified sites is $r=\int k_r\theta\,dt$ over the ion step, hence $\int\theta\,dt=r/k_r$, and the bare sites contribute
\begin{equation}
\Delta r=k_0\int(1-\theta)\,dt=k_0\left(t_r-\frac r{k_r}\right).
\end{equation}
With a bare yield of 0.010 per ion, $k_0=k_r/20$ and $\Delta r=0.026$, or 4.6\% of $r$. This part does not saturate: at long ion times it grows as $k_0t_r$.

\textbf{Residual gas.} Let leftover gas modify bare sites at rate $k_l$ during the ion step. Then $\dot\theta=k_l(1-\theta)-k_r\theta$. With $K=k_r+k_l$, $\theta_e=k_l/K$ and $E=e^{-Kt_r}$, a step starting at $\theta'$ ends at $\theta_e+(\theta'-\theta_e)E$. Requiring that the next dose restore $\theta'$ gives
\begin{equation}
\theta'=a+(1-a)\left[\theta_e(1-E)+\theta'E\right]
\end{equation}
and therefore
\begin{equation}
\theta'=\frac{a+(1-a)\theta_e(1-E)}{1-(1-a)E}.
\end{equation}
Integrating $k_r\theta$ over the step yields
\begin{equation}
r_l=k_r\left[\theta_et_r+(\theta'-\theta_e)\frac{1-E}{K}\right].
\end{equation}
For $k_l\to0$, $E\to1-b$ and $r_l\to b\theta^*$, as it should. A residual pressure of $10^{-3}$ mTorr throughout the ion step raises $r$ by 0.6\%. The pump-down before it can matter more, because $a$ depends on the time integral of the pressure. To fall exponentially from 1.0 to $10^{-3}$ mTorr in a 5 s purge takes a time constant of 0.72 s, and after a full second at 1.0 mTorr this tail raises $r$ by 11\%. A fill with the same time constant cancels the tail, so $t_m$ is best read as the integrated exposure divided by the nominal pressure.

\textbf{Modification that needs a pair of adjacent bare sites.} In mean field, which ignores correlations between neighbours, a bare site finds its neighbour bare with probability $B$, so $\dot B=-k_mB^2$. Integration gives $1/B-1/B_0=k_mt_m$, where $B_0$ is the bare fraction before the dose. The converted fraction of bare sites is
\begin{equation}
a(B_0)=1-\frac B{B_0}=\frac{k_mt_mB_0}{1+k_mt_mB_0}.
\end{equation}
It now depends on coverage. With $k_mt_m$ kept at 1.660, a fresh surface ($B_0=1$) gives $a=0.624$, while the steady cycle has $a=0.565$. Equation (\ref{main}) remains correct with the steady value and gives $r=0.442$. With the fresh-surface value it gives 0.477, which is 8\% above the mean-field result. The sign is general within this model: for $b<1$ leftover sites make $B_0<1$, $a(B_0)$ increases with $B_0$, and $r$ increases with $a$. Correlations shift the value itself: on a square lattice with the same initial rate, $r$ is about 0.445 if both sites of the pair are modified and about 0.415 if only one is.

\textbf{Uneven ion flux.} With $a$ and the ion time fixed, a flux 20\% below nominal gives $r=0.516$, and one 20\% above gives 0.627. These are changes of $-11\%$ and $+8\%$, larger than the effects of bare sputtering and of residual gas during the ion step, and comparable to that of the pump-down tail.

\textbf{Heat.} Suppose modified sites can leave thermally over a barrier of 1.2 eV with an attempt rate of $10^{13}$ s$^{-1}$, both assumed. A site that stays modified for a full 21 s cycle is then lost with probability $1.5\times10^{-6}$ at 300 K, and with probability 1\% at 371 K. At fixed attempt rate and cycle time, the temperature for a 1\% loss is proportional to the assumed barrier: a change of 0.1 eV moves it by about 31 K.

\section{The model beside a real etch}

Plasma etching of Ga$_2$O$_3$ with BCl$_3$ and argon is an established type of process. Pressures of millitorr are plausible for it. The ion current of 0.10 mA/cm$^2$ lies below the Bohm estimate of about 0.2 to 0.3 mA/cm$^2$ for an argon plasma of density $10^{10}$ cm$^{-3}$ and electron temperature 2 to 4 eV. A larger current shortens the ion time needed for the same $b$ in proportion, if the yield is unchanged. The reaction probability and the yields are round assumptions, so the 1.72 \AA\ per cycle is a model result and not a prediction for a particular reactor. A real BCl$_3$ plasma also supplies radicals and ions, which the single reaction probability lumps together. Sputtering of bare sites moves the example by about 5\% at the bare yield assumed above; an ion flux 20\% off nominal moves it by about 10\%. Ion mixing below the first layer, boron residues, changes of the Ga to O ratio and lateral smoothing are not sized. If the modified depth itself grows with exposure, a site has more than two states, and (\ref{main}) multiplied by a fixed layer height no longer gives the depth per cycle in general.

The input values and most of the results are collected in the numerical output that follows.

\section*{Table of computed values}
\begin{verbatim}
largest random-simulation error in r: 3.7e-04
Ga2O3 density (rough): 5.9 g/cm3
volume per Ga: 0.0264 nm3
layer height h: 0.298 nm
site density: 1.129e+15 1/cm2
BCl3 pressure: 1.0 mTorr
gas and wafer temperature: 300 K
BCl3 flux: 1.874e+17 1/(cm2 s)
reaction probability: 0.010
dose time: 1.0 s
modification rate: 1.660 1/s
ion current density: 0.10 mA/cm2
ion flux: 6.242e+14 1/(cm2 s)
yield on modified sites: 0.20 sites/ion
ion time: 10.0 s
removal rate: 0.1106 1/s
fraction a: 0.8099
fraction b: 0.6692
product ab (first cycle): 0.5420
a+b-ab: 0.9371
steady theta after dose: 0.8643
steady removal r: 0.5783 layers/cycle
mean wait 1/r: 1.7291 cycles
memory factor q: 0.0629
first-cycle removal: 0.1613 nm
steady removal: 0.1722 nm/cycle
steady removal: 1.722 angstrom/cycle
sensitivity to a, r/a: 0.714
sensitivity to b, r/b: 0.864
depth after 100 cycles: 17.20 nm
column rms after 100 cycles: 1.33 nm
r with both times doubled: 0.8618 layers/cycle
yield on bare sites: 0.010 sites/ion
bare sputtering adds: 0.0264 layers/cycle
bare sputtering, relative: 4.56 %
residual BCl3 pressure: 1.0e-03 mTorr
r with residual gas: 0.5817 layers/cycle
residual gas, relative: 0.57 %
pair sites, a on fresh surface: 0.6241
pair sites, a in steady state: 0.5648
pair sites, r from fresh a: 0.4769 layers/cycle
pair sites, true r: 0.4415 layers/cycle
pair sites, overestimate: 8.02 %
r at ion flux -20 %: 0.5161 layers/cycle
r at ion flux +20 %: 0.6267 layers/cycle
assumed thermal barrier: 1.2 eV
assumed attempt rate: 1e+13 1/s
full cycle time: 21 s
thermal loss per cycle at 300 K: 1.5e-06
temperature for 1 % thermal loss: 371 K
\end{verbatim}
